**Block Davidson-Liu: convergence, safeguards, collapse and operation counts**

The program finds the lowest eigenpairs of a symmetric matrix $A$ from orthonormal trial vectors $V$ and sigma vectors $W=AV$, with Ritz values $\theta$ and residuals $r$. It asserts agreement with full diagonalization, Ritz values that never rise beyond rounding, the quadratic error bound, and that $W=AV$ survives collapse to within rounding. Further assertions cover the one-component correction step, the denominator safeguard, the dropping of dependent corrections, the second orthogonalization pass and the residual fallback. Numbers that count their own multiplications and divisions confirm, on two small cases, the cost $nk(7m+3k+4)$ of an iteration without collapse in which each of the $k$ roots sought yields an accepted correction, where $n$ is the dimension and $m$ the number of trial vectors; the products with $A$, the small eigenproblem and the residual norms used to judge convergence are excluded. For three coupled oscillators with $n=1000$, five roots converge in 17 iterations and 72 products, against 92 products when sigma vectors are recomputed at each collapse. A last case, started inside one parity sector, converges to small residuals but misses the true second root.

## Numerical verification

```python
"""Block Davidson-Liu method for the lowest eigenpairs of a symmetric matrix A.

Result under test: with orthonormal trial vectors V and sigma vectors W = A V,
scaled residuals r/(theta - diagonal) expand V, dependent ones are dropped, and
a full basis is collapsed by rotating V and W together, with no new product
with A. An iteration without collapse, with m trial vectors and an accepted
correction for each of the k roots sought, costs n k (7 m + 3 k + 4)
multiplications and divisions besides the products, the small eigenproblem
and the residual norms used to judge convergence.
Symbols: theta = Ritz values, S = Ritz coefficients, X = V S, Y = W S,
R = Y - X theta = residuals, floor = smallest denominator allowed,
drop = smallest remainder accepted after orthogonalization.
Energies are in units of the quantum of the first oscillator.
"""
import math
import numpy as np
from scipy.linalg import eigh, solve
from scipy.optimize import minimize_scalar


def norm(vector):
    return math.sqrt(float(vector @ vector))


def orthogonalize(basis, candidates, drop):
    """Return the accepted, orthonormalized candidates."""
    size = basis.shape[1]
    for t in candidates.T:
        before = norm(t)
        if before == 0.0:
            continue
        t = t / before
        for _ in range(2):
            t = t - basis @ (basis.T @ t)
        after = norm(t)
        if after >= drop:
            basis = np.column_stack([basis, t / after])
    return basis[:, size:]


def ritz_residuals(V, W, S, theta):
    X, Y = V @ S, W @ S
    return X, Y, Y - X * theta


def scaled_residuals(R, theta, diagonal, floor):
    gap = theta[None, :] - diagonal[:, None]
    signed_floor = np.where(gap < 0, -floor, floor)
    return R / np.where(np.abs(gap) < floor, signed_floor, gap)


def extend_projection(H, V_all, W_new):
    m, total = H.shape[0], V_all.shape[1]
    columns = V_all.T @ W_new
    larger = np.zeros((total, total))
    larger[:m, :m] = H
    larger[:, m:] = columns
    larger[m:, :m] = columns[:m].T
    return larger


def collapse(V, W, X, Y, S_extra):
    """Keep the Ritz vectors X and those with coefficients S_extra."""
    return np.hstack([X, V @ S_extra]), np.hstack([Y, W @ S_extra])


class CountingOperator:
    def __init__(self, matrix):
        self.matrix, self.products = matrix, 0

    def __call__(self, block):
        self.products += block.shape[1]
        return self.matrix @ block


def davidson(matrix, start, roots, max_basis, retained, floor=0.01,
             drop=1e-4, tolerance=1e-8, max_iterations=300,
             recompute=False, scale=True):
    multiply = CountingOperator(matrix)
    diagonal = np.diag(matrix).copy()
    V = orthogonalize(np.zeros((len(diagonal), 0)), start, drop)
    W = multiply(V)
    H = V.T @ W
    history, collapses, dropped, fallbacks = [], 0, 0, 0
    for _ in range(max_iterations):
        theta, S = eigh(H)
        low = theta[:roots]
        X, Y, R = ritz_residuals(V, W, S[:, :roots], low)
        sizes = np.linalg.norm(R, axis=0)
        history.append((V.shape[1], multiply.products, low, sizes))
        active = sizes > tolerance
        if not active.any():
            break
        R = R[:, active]
        T = scaled_residuals(R, low[active], diagonal, floor) if scale else R
        if V.shape[1] + R.shape[1] > max_basis:
            V, W = collapse(V, W, X, Y, S[:, roots:retained])
            H = np.diag(theta[:retained])
            collapses += 1
            if recompute:
                W = multiply(V)
        new = orthogonalize(V, T, drop)
        if new.shape[1] == 0:
            new = orthogonalize(V, R, drop)
            fallbacks += 1
        dropped += R.shape[1] - new.shape[1]
        W_new = multiply(new)
        V, W = np.hstack([V, new]), np.hstack([W, W_new])
        H = extend_projection(H, V, W_new)
    return dict(V=V, W=W, H=H, history=history, collapses=collapses,
                dropped=dropped, fallbacks=fallbacks,
                products=multiply.products, theta=history[-1][2],
                residuals=history[-1][3])


def oscillator_matrix(levels, frequencies, cubic, quartic):
    """sum w(p^2+q^2)/2 + cubic(q1^2 q2+q2^2 q3+q3^2 q1) + quartic(q.q)^2"""
    ladder = np.diag(np.sqrt(np.arange(1, levels + 4) / 2.0), 1)
    q = ladder + ladder.T
    q2 = q @ q
    q4 = (q2 @ q2)[:levels, :levels]
    q, q2 = q[:levels, :levels], q2[:levels, :levels]
    one = np.eye(levels)
    number = np.diag(np.arange(levels) + 0.5)

    def product(a, b, c):
        return np.kron(np.kron(a, b), c)

    w1, w2, w3 = frequencies
    total = product(w1 * number + quartic * q4, one, one)
    total += product(one, w2 * number + quartic * q4, one)
    total += product(one, one, w3 * number + quartic * q4)
    total += 2 * quartic * (product(q2, q2, one) + product(q2, one, q2)
                            + product(one, q2, q2))
    total += cubic * (product(q2, q, one) + product(one, q2, q)
                      + product(q, one, q2))
    return total


rng = np.random.default_rng(7)
levels, frequencies, cubic, quartic = 10, (1.0, 1.3, 1.7), 0.1, 0.02
roots, max_basis, floor, drop, tolerance = 5, 20, 0.01, 1e-4, 1e-8
A = oscillator_matrix(levels, frequencies, cubic, quartic)
n = A.shape[0]
diagonal = np.diag(A).copy()
exact = eigh(A, eigvals_only=True)
start = np.eye(n)[:, np.argsort(diagonal, kind="stable")[:roots]]

# Main run against full diagonalization
run = davidson(A, start, roots, max_basis, roots, floor, drop, tolerance)
error = np.max(np.abs(run["theta"] - exact[:roots]))
assert np.all(run["residuals"] <= tolerance) and error < 1e-10
assert run["collapses"] >= 1

# Rotated sigma vectors still equal A V, and V is still orthonormal
V, W = run["V"], run["W"]
sigma_error = np.max(np.abs(W - A @ V))
orthogonality_error = np.max(np.abs(V.T @ V - np.eye(V.shape[1])))
assert sigma_error < 1e-10 and orthogonality_error < 1e-11
assert np.max(np.abs(run["H"] - V.T @ A @ V)) < 1e-10

# Ritz values: upper bounds, never rising, with a quadratic error bound
previous = np.full(roots, np.inf)
for _, _, theta, sizes in run["history"]:
    assert np.all(theta <= previous + 1e-11)
    assert np.all(theta >= exact[:roots] - 1e-11)
    for i in range(roots):
        if theta[i] < exact[i + 1]:
            bound = sizes[i]**2 / (exact[i + 1] - theta[i])
            assert theta[i] - exact[i] <= bound + 1e-11
    previous = theta

# Recomputing sigma vectors at each collapse only adds products
again = davidson(A, start, roots, max_basis, roots, floor, drop, tolerance,
                 recompute=True)
assert np.max(np.abs(again["theta"] - run["theta"])) < 1e-10
assert again["products"] - run["products"] == roots * run["collapses"]
wide = davidson(A, start, roots, max_basis, 2 * roots, floor, drop, tolerance)
assert np.max(np.abs(wide["theta"] - exact[:roots])) < 1e-10

# Without the diagonal scaling the same number of iterations is not enough
plain = davidson(A, start, roots, max_basis, roots, floor, drop, tolerance,
                 max_iterations=len(run["history"]), scale=False)
assert np.max(plain["residuals"]) > 100 * tolerance

# One-component change of a Ritz vector: exact gain and best step
theta0, S0 = eigh(start.T @ A @ start)
X0, Y0, R0 = ritz_residuals(start, A @ start, S0, theta0)
x, r, energy = X0[:, 0], R0[:, 0], theta0[0]
assert np.max(np.abs(start.T @ R0)) < 1e-12
j = int(np.argmax(np.abs(r)))
unit = np.eye(n)[:, j]


def quotient(step):
    y = x + step * unit
    return (y @ A @ y) / (y @ y)


for step in (-0.3, 0.2):
    gain = (2 * step * r[j] + step**2 * (diagonal[j] - energy)) \
        / (1 + 2 * step * x[j] + step**2)
    assert abs(quotient(step) - energy - gain) < 1e-11
best_step = minimize_scalar(quotient, bounds=(-0.5, 0.5), method="bounded",
                            options={"xatol": 1e-9}).x
davidson_step = r[j] / (energy - diagonal[j])
assert abs(best_step / davidson_step - 1) < 0.02

# The exact solution of (A - theta) t = -r brings nothing new
t_exact = solve(A - energy * np.eye(n), -r)
assert np.linalg.norm(t_exact + x) < 1e-8
assert orthogonalize(start, t_exact[:, None], drop).shape[1] == 0

# A diagonal matrix: all corrections dropped, residuals rescue the search
D = np.diag(np.arange(1.0, 61.0))
V_d = orthogonalize(np.zeros((60, 0)), rng.standard_normal((60, 3)), drop)
theta_d, S_d = eigh(V_d.T @ D @ V_d)
R_d = ritz_residuals(V_d, D @ V_d, S_d, theta_d)[2]
T_d = scaled_residuals(R_d, theta_d, np.diag(D), 1e-6)
assert np.min(np.linalg.norm(R_d, axis=0)) > 1.0
assert orthogonalize(V_d, T_d, drop).shape[1] == 0
rescued = davidson(D, V_d, 3, 30, 3, floor=1e-6, max_iterations=1000)
assert rescued["fallbacks"] > 0
assert np.max(np.abs(rescued["theta"] - [1, 2, 3])) < 1e-10

# Denominator safeguard: 0/0 for a unit start vector
e0 = np.eye(n)[:, 0]
r_unit = A @ e0 - A[0, 0] * e0
with np.errstate(invalid="ignore", divide="ignore"):
    raw = r_unit / (A[0, 0] - diagonal)
safe = scaled_residuals(r_unit[:, None], A[0, :1], diagonal, floor)[:, 0]
assert np.isnan(raw[0]) and np.all(np.isfinite(safe))
assert norm(safe) <= norm(r_unit) / floor
# An outside diagonal element moved next to theta leaves theta and r unchanged
intruder = diagonal.copy()
intruder[j] = energy + 1e-10
assert np.max(np.abs(start[j])) == 0.0


def share_of_others(vector):
    return np.linalg.norm(np.delete(vector, j)) / np.linalg.norm(vector)


share_raw = share_of_others(r / (energy - intruder))
share_safe = share_of_others(
    scaled_residuals(r[:, None], theta0[:1], intruder, floor)[:, 0])
assert share_safe > 1e4 * share_raw

# Parallel residuals in a Krylov space: one correction survives
M = rng.standard_normal((60, 60))
M = (M + M.T) / 2
np.fill_diagonal(M, 0.0)
K = orthogonalize(np.zeros((60, 0)), rng.standard_normal((60, 1)), drop)
for _ in range(5):
    K = np.hstack([K, orthogonalize(K, M @ K[:, -1:], drop)])
theta_k, S_k = eigh(K.T @ M @ K)
R_k = ritz_residuals(K, M @ K, S_k[:, :3], theta_k[:3])[2]
singular = np.linalg.svd(R_k, compute_uv=False)
T_k = scaled_residuals(R_k, theta_k[:3], np.diag(M), floor)
accepted_krylov = orthogonalize(K, T_k, drop).shape[1]
assert singular[1] < 1e-10 * singular[0] and accepted_krylov == 1

# One orthogonalization pass is not enough for a nearly dependent vector
Q = np.linalg.qr(rng.standard_normal((n, 10)))[0]
w = rng.standard_normal(n)
t = Q @ np.ones(10) + 1e-8 * w / norm(w)
overlaps = []
for _ in range(2):
    t = t - Q @ (Q.T @ t)
    t = t / norm(t)
    overlaps.append(np.max(np.abs(Q.T @ t)))
assert overlaps[0] > 1e-11 and overlaps[1] < 1e-13

# A start inside one parity sector converges to the wrong second root
E = oscillator_matrix(6, frequencies, 0.0, quartic)
exact_even = eigh(E, eigvals_only=True)
sector_start = np.eye(216)[:, [0, 2 * 36]]
missed = davidson(E, sector_start, 2, 20, 2)
assert np.all(missed["residuals"] <= tolerance)
assert missed["theta"][1] > exact_even[1] + 0.3
assert np.min(np.abs(exact_even - missed["theta"][1])) < 1e-9


class Counted:
    """A number that counts the multiplications and divisions done with it."""
    total = 0

    def __init__(self, value):
        self.value = float(value)

    def __float__(self):
        return self.value

    def __mul__(self, other):
        Counted.total += 1
        return Counted(self.value * float(other))

    __rmul__ = __mul__

    def __truediv__(self, other):
        Counted.total += 1
        return Counted(self.value / float(other))

    def __add__(self, other):
        return Counted(self.value + float(other))

    __radd__ = __add__

    def __sub__(self, other):
        return Counted(self.value - float(other))


# Operations really executed by the solver's own routines
counted = np.frompyfunc(Counted, 1, 1)
for size, m, k in ((14, 5, 3), (17, 6, 2)):
    B = rng.standard_normal((size, size))
    B = B + B.T + np.diag(4.0 * np.arange(size))
    V_f = np.linalg.qr(rng.standard_normal((size, m)))[0]
    H_f = V_f.T @ B @ V_f
    theta_f, S_f = eigh(H_f)
    V_c, W_c = counted(V_f), counted(B @ V_f)
    Counted.total = 0
    X_c, Y_c, R_c = ritz_residuals(V_c, W_c, S_f[:, :k], theta_f[:k])
    T_c = scaled_residuals(R_c, theta_f[:k], np.diag(B), floor)
    new_c = orthogonalize(V_c, T_c, drop)
    assert new_c.shape[1] == k
    W_new_c = counted(B @ new_c.astype(float))
    extend_projection(H_f, np.hstack([V_c, new_c]), W_new_c)
    assert Counted.total == size * k * (7 * m + 3 * k + 4)
    for p in (k, k + 2):
        Counted.total = 0
        collapse(V_c, W_c, X_c, Y_c, S_f[:, k:p])
        assert Counted.total == 2 * size * m * (p - k)

# Worked example
row_nonzeros = np.count_nonzero(A) / n
print("energies in units of the first mode's quantum")
print("frequencies:", *frequencies, " cubic:", cubic, " quartic:", quartic)
print("matrix dimension n:", n, " functions per mode:", levels)
print(f"average nonzeros per row: {row_nonzeros:.2f}")
print(f"diagonal from {diagonal.min():.4f} to {diagonal.max():.4f}")
print("roots:", roots, " largest basis:", max_basis)
print("floor:", floor, " drop:", drop, " residual tolerance:", tolerance)
print("iteration, basis size, products, lowest Ritz value, largest residual")
history = run["history"]
stride = math.ceil(len(history) / 16)
shown = sorted(set(range(0, len(history), stride)) | {len(history) - 1})
for i in shown:
    size, products, theta, sizes = history[i]
    print(f"{i + 1:4d} {size:4d} {products:5d} {theta[0]:.10f} {sizes.max():.2e}")
print("root, start Ritz value, final Ritz value, full diagonalization")
for i in range(roots):
    print(f"{i + 1} {theta0[i]:.6f} {run['theta'][i]:.8f} {exact[i]:.8f}")
print(f"largest eigenvalue error: {error:.1e}")
print("collapses:", run["collapses"], " corrections dropped:", run["dropped"])
print(f"largest element of W - A V at the end: {sigma_error:.1e}")
print(f"largest orthonormality error at the end: {orthogonality_error:.1e}")
print("products, collapse to 5, sigma rotated:", run["products"])
print("products, collapse to 5, sigma recomputed:", again["products"])
print("products, collapse to 10, sigma rotated:", wide["products"])
print("iterations, collapse to 10:", len(wide["history"]),
      " collapses:", wide["collapses"])
print("largest residual without diagonal scaling, same iterations:",
      f"{plain['residuals'].max():.2e}")
print(f"one-component step: best {best_step:.6f}, formula {davidson_step:.6f}")
print("share of other components beside a near-zero denominator:",
      f"raw {share_raw:.1e}, guarded {share_safe:.1e}")
print("Krylov test: corrections offered 3, accepted", accepted_krylov)
print("overlap left, remainder 1e-8: one pass",
      f"{overlaps[0]:.1e}, two passes {overlaps[1]:.1e}")
print("diagonal matrix: iterations", len(rescued["history"]),
      " residual fallbacks", rescued["fallbacks"])
print(f"parity-bound start: second root found {missed['theta'][1]:.6f},",
      f"true second root {exact_even[1]:.6f}")
for m in (5, 10, 15):
    print(f"operations per row and new vector beside the product, if every root adds one, m={m}:",
          7 * m + 3 * roots + 4)
print("no test failed")
```

Output:

```
energies in units of the first mode's quantum
frequencies: 1.0 1.3 1.7  cubic: 0.1  quartic: 0.02
matrix dimension n: 1000  functions per mode: 10
average nonzeros per row: 31.12
diagonal from 2.0750 to 56.9750
roots: 5  largest basis: 20
floor: 0.01  drop: 0.0001  residual tolerance: 1e-08
iteration, basis size, products, lowest Ritz value, largest residual
   1    5     5 2.0702495786 4.68e-01
   3   15    15 2.0659340129 4.41e-02
   5   10    25 2.0659328563 3.87e-03
   7   20    35 2.0659328544 2.60e-04
   9   15    45 2.0659328544 4.56e-05
  11   10    55 2.0659328544 4.70e-06
  13   19    64 2.0659328544 4.39e-07
  15   11    70 2.0659328544 7.30e-08
  17   13    72 2.0659328544 8.08e-09
root, start Ritz value, final Ritz value, full diagonalization
1 2.070250 2.06593285 2.06593285
2 3.173787 3.14655509 3.14655509
3 3.472811 3.44769598 3.44769598
4 3.875691 3.84672799 3.84672799
5 4.342461 4.27096245 4.27096245
largest eigenvalue error: 2.3e-14
collapses: 4  corrections dropped: 0
largest element of W - A V at the end: 1.3e-15
largest orthonormality error at the end: 1.3e-15
products, collapse to 5, sigma rotated: 72
products, collapse to 5, sigma recomputed: 92
products, collapse to 10, sigma rotated: 71
iterations, collapse to 10: 16  collapses: 6
largest residual without diagonal scaling, same iterations: 1.18e-02
one-component step: best -0.023664, formula -0.023678
share of other components beside a near-zero denominator: raw 4.0e-11, guarded 4.0e-03
Krylov test: corrections offered 3, accepted 1
overlap left, remainder 1e-8: one pass 9.3e-08, two passes 3.5e-17
diagonal matrix: iterations 28  residual fallbacks 24
parity-bound start: second root found 4.289456, true second root 3.156881
operations per row and new vector beside the product, if every root adds one, m=5: 54
operations per row and new vector beside the product, if every root adds one, m=10: 89
operations per row and new vector beside the product, if every root adds one, m=15: 124
no test failed
```
